Transmission across an abrupt heterojunction step

1. Premises and conventions

- Two semiconductors fill the half-spaces z < 0 (side 1) and z > 0 (side 2). Each has one isotropic parabolic band with constant mass: m(z) = m1 or m2, both positive.
- The band edge is V(z) = 0 on side 1 and V(z) = V on side 2. V is finite and may have either sign. Energies E are counted from the edge of side 1.
- The envelope function obeys the BenDaniel–Duke equation. There is no further interface term, no scattering and no coupling to other bands.
- The structure is uniform in the plane, so the in-plane wavevector q is conserved. Write the envelope as F(z) exp(iq·ρ), with ρ the in-plane position. Then

 −(ħ²/2) d/dz[(1/m) dF/dz] + [V(z) + ħ²q²/(2m)] F = E F. (1)

- The time factor is exp(−iEt/ħ). A wave exp(ikz) with k > 0 therefore travels towards +z.
- The wave comes in from side 1.

2. Matching conditions

Define G = (1/m) dF/dz. Equation (1) becomes a first-order pair:

 dF/dz = m G,
 dG/dz = (2/ħ²)[V(z) + ħ²q²/(2m) − E] F. (2)

Take F and G bounded near z = 0. The coefficients jump there but stay finite, so both right-hand sides are bounded. Integrate from −η to +η: the changes of F and G are at most 2η times a bound. Let η → 0:

 F and (1/m) dF/dz are continuous at z = 0. (3)

For m1 ≠ m2 the slope dF/dz itself jumps wherever G ≠ 0.

3. Conserved flux

From (2),

 d/dz(F*G) = m|G|² + (2/ħ²)[V(z) + ħ²q²/(2m) − E] |F|².

The right-hand side is real. Hence

 j = ħ Im(F*G) = (ħ/m) Im(F* dF/dz) (4)

does not depend on z, and by (3) it has the same value on both sides.

4. Waves on the two sides

In each half-space (1) has constant coefficients. Exponentials exp(±ik_i z) solve it with

 k1² = 2m1E/ħ² − q²,
 k2² = 2m2(E − V)/ħ² − q². (5)

Let both be positive and take k1, k2 > 0. Define the normal velocities

 v_i = ħk_i/m_i. (6)

With unit incident amplitude and no wave coming in from the right:

 z < 0: F = exp(ik1z) + r exp(−ik1z),
 z > 0: F = t exp(ik2z). (7)

5. Amplitudes

Insert (7) into (3). Multiply the second condition by ħ/i:

 1 + r = t,
 v1(1 − r) = v2 t.

Eliminate t: v1 − v1r = v2 + v2r. Therefore

 r = (v1 − v2)/(v1 + v2), t = 2v1/(v1 + v2). (8)

6. Transmission and reflection coefficients

Evaluate the flux (4) on side 1:

 F* dF/dz = ik1[1 − |r|² + r* exp(2ik1z) − r exp(−2ik1z)].

The last two terms are a number minus its complex conjugate, hence imaginary. Multiplied by ik1 they are real and drop out of j. So

 j = v1(1 − |r|²) on side 1, j = v2|t|² on side 2.

The incident flux is v1. The reflected fraction is R = |r|², the transmitted fraction T = (v2/v1)|t|². With (8):

 T = 4v1v2/(v1 + v2)², R = (v1 − v2)²/(v1 + v2)². (9)

Check: (v1 − v2)² + 4v1v2 = (v1 + v2)², so R + T = 1.

Consequences:
- T is unchanged when v1 and v2 are exchanged. At the same E and q it is the same from either side.
- R = 0 if and only if v1 = v2. The velocities have to match, not the wavevectors.

Closed side 2. If k2² < 0, the bounded solution for z > 0 is t exp(−κz) with κ > 0. This is (7) with k2 = iκ. Then v2 = iw with w = ħκ/m2, and r = (v1 − iw)/(v1 + iw) has modulus 1. Thus R = 1 and T = 0.

7. Normal incidence: dependence on energy

Set q = 0 and let E exceed both 0 and V. Then

 v1² = 2E/m1, v2² = 2(E − V)/m2. (10)

Reflectionless energy. Both velocities are positive, so v1 = v2 is equivalent to v1² = v2²:

 E/m1 = (E − V)/m2
 m2E = m1E − m1V
 E0 = V m1/(m1 − m2), for m1 ≠ m2. (11)

The kinetic energy on side 2 is then E0 − V = V m2/(m1 − m2). Both E0 and E0 − V have to be positive, which requires

 V(m1 − m2) > 0. (12)

The side with the higher band edge must have the smaller mass.

High-energy limit. Keep V fixed and let E → ∞. Then V/E → 0 and v2/v1 → √(m1/m2). Insert this in (9):

 T∞ = 4√(m1m2)/(√m1 + √m2)². (13)

Its complement is

 1 − T∞ = (√m1 − √m2)²/(√m1 + √m2)²,

which is positive for m1 ≠ m2. A mass difference leaves a reflection that does not vanish at high energy within this model.

Course between the limits. Let u = v2/v1. Then

 T = 4u/(1 + u)², dT/du = 4(1 − u)/(1 + u)³,
 u² = (m1/m2)(1 − V/E).

T rises with u below u = 1 and falls above it.

- V > 0: u grows from 0 at E = V towards √(m1/m2). If m1 > m2, T climbs to 1 at E0 and then falls towards T∞. If m1 ≤ m2, T climbs towards T∞ without reaching 1 at finite E.
- V < 0: u falls from arbitrarily large values near E = 0 towards √(m1/m2). If m1 < m2, T climbs to 1 at E0 and then falls towards T∞. If m1 ≥ m2, T climbs towards T∞ without reaching 1 at finite E.

8. Pure mass step: V = 0, m1 ≠ m2

Normal incidence. Equation (10) gives v2/v1 = √(m1/m2) at every E > 0. Hence

 T = 4√(m1m2)/(√m1 + √m2)², (14)
 r = (√m2 − √m1)/(√m2 + √m1). (15)

The value (13), a limit for V ≠ 0, now holds at all positive energies. Formula (11) gives E0 = 0, where no wave propagates. So no positive energy is free of reflection at normal incidence.

Standing wave in front of the step. Since r is real,

 |F|² = 1 + r² + 2r cos(2k1z) for z < 0.

Its period is π/k1. For m2 > m1, r is positive and the interface is a maximum. The ratio of maximum to minimum is

 [(1 + r)/(1 − r)]² = (v1/v2)² = m2/m1. (16)

Oblique incidence. Now q ≠ 0. Define

 ε = E − ħ²q²/(2m1), W = (ħ²q²/2)(1/m2 − 1/m1).

With V = 0, (5) turns into

 k1² = 2m1ε/ħ², k2² = 2m2(ε − W)/ħ².

This is the normal-incidence problem with E replaced by ε and V by W: the in-plane motion creates an effective offset. Condition (12) is met, because

 W(m1 − m2) = ħ²q²(m1 − m2)²/(2m1m2) > 0.

So (11) gives one reflectionless value of ε for each q:

 ε0 = W m1/(m1 − m2) = ħ²q²/(2m2).

Insert ε0 = ħ²k1²/(2m1): the condition is q²/k1² = m2/m1. With θ1 the angle between the incident wavevector and the normal, tan θ1 = q/k1, so

 tan θ1 = √(m2/m1). (17)

At this angle R = 0, whatever the energy. On side 2, v1 = v2 gives k2 = k1m2/m1, hence tan θ2 = q/k2 = √(m1/m2). The tangents are reciprocal, so θ1 + θ2 = π/2.

Total reflection. Put q² = (2m1E/ħ²) sin²θ1 in (5). Then k2² < 0 means sin²θ1 > m2/m1. Such angles exist if m1 > m2.

9. Numerical illustration

Take a model semiconductor junction with zero offset and assumed masses m1 = 0.07 me and m2 = 0.20 me, where me is the free-electron mass. An electron arrives at normal incidence from the light side with E = 50 meV.

Step 1, wavevectors from (5):
 k1 = 0.303 nm⁻¹, k2 = 0.512 nm⁻¹.

Step 2, velocities from (6):
 v1 = 5.01 × 10⁵ m/s, v2 = 2.97 × 10⁵ m/s.

Step 3, amplitudes from (8):
 r = 0.257, t = 1.26.

Step 4, coefficients from (9):
 R = 0.0658, T = 0.934.

The squared amplitude |t|² = 1.58 exceeds 1. The velocity ratio v2/v1 = 0.592 turns it into the transmitted fraction T, which is below 1. Equation (14) gives the same T directly from the masses, so another positive energy would leave it unchanged.

The energy does set the length scale of the standing wave: its period is π/k1 = 10.4 nm. The density ratio of maximum to minimum is m2/m1 = 2.86.

If the same electron arrives at θ1 = 59.4° instead, (17) is fulfilled and the model junction transmits it completely: R = 0 and T = 1.